# In-plane subband mass from barrier penetration

An electron bound in a quantum well spends part of its time in the barriers. If the effective mass differs between the two materials, the mass for motion along the layers depends on how the electron is shared between them. The derivation below obtains this in-plane mass from the bound state at zero in-plane wave vector, and then evaluates it for a square well.

## Premises

1. The electron obeys a single-band effective-mass equation with an isotropic, position-dependent mass $m(z)>0$, where $z$ is the growth direction:
$$
\left[-\frac{\hbar^2}{2}\nabla\cdot\frac{1}{m(z)}\nabla+V(z)\right]\psi=E\psi .
$$
2. The mass is $m_w$ in the well, $|z|<L/2$, and $m_b$ in the barriers, $|z|>L/2$. At each interface $\psi$ and $(1/m)\,\partial\psi/\partial z$ are continuous.
3. The state considered is the ground state in $z$. It is bound, nondegenerate and separated in energy from the rest of the spectrum of the $z$ problem.

The potential $V(z)$ stays general until the square well is introduced.

## Separation with a parameter

Neither $m$ nor $V$ depends on the in-plane position $\boldsymbol\rho=(x,y)$, so the in-plane wave vector $\mathbf k$ is conserved. Set
$$
\psi=e^{i\mathbf k\cdot\boldsymbol\rho}\,\varphi_k(z),\qquad k=|\mathbf k| .
$$
The two in-plane derivatives act on the plane wave alone and give $\hbar^2k^2/2m(z)$. Dividing out the plane wave leaves
$$
H_k\varphi_k=E(k)\varphi_k,\qquad
H_k=-\frac{\hbar^2}{2}\frac{d}{dz}\frac{1}{m(z)}\frac{d}{dz}+V(z)+\frac{\hbar^2k^2}{2m(z)} .
$$
When $m_w\neq m_b$, the last term is not a constant. It acts as an additional potential in $z$, and $k$ remains in the one-dimensional problem as a parameter.

## The slope of the energy

Let $\lambda=k^2$ and $W(z)=\hbar^2/2m(z)$, so that $H_k=H_0+\lambda W$. The function $W$ is bounded, and the interface conditions do not contain $\lambda$. For an isolated, nondegenerate level, perturbation theory then gives an energy and a normalised state that are differentiable in $\lambda$. Differentiating $E=\langle\varphi|H_k|\varphi\rangle$ gives
$$
\frac{dE}{d\lambda}
=\langle\varphi|W|\varphi\rangle
+\left\langle\frac{d\varphi}{d\lambda}\Big|H_k\varphi\right\rangle
+\left\langle H_k\varphi\Big|\frac{d\varphi}{d\lambda}\right\rangle .
$$
In the last term $H_k$ has been moved to the left because it is Hermitian. Since $H_k\varphi=E\varphi$, the last two terms add up to $E\,d\langle\varphi|\varphi\rangle/d\lambda$, which vanishes by normalisation. This is the Hellmann–Feynman theorem, and here it reads
$$
\frac{dE}{d(k^2)}=\frac{\hbar^2}{2}\left\langle\frac1m\right\rangle_k
=\frac{\hbar^2}{2}\left(\frac{P_w(k)}{m_w}+\frac{P_b(k)}{m_b}\right),
$$
where $P_w$ and $P_b=1-P_w$ are the probabilities of finding the electron in the well and in the two barriers together.

The in-plane mass at the subband bottom is defined by
$$
\frac1{m_\parallel}=\frac1{\hbar^2}\left.\frac{d^2E}{dk^2}\right|_{k=0}
=\frac{2}{\hbar^2}\left.\frac{dE}{d(k^2)}\right|_{k=0}.
$$
The second equality holds because $E$ is a smooth function of $k^2$. Therefore
$$
\boxed{\;\frac1{m_\parallel}=\frac{P_w}{m_w}+\frac{P_b}{m_b}\;}\qquad\text{with }P_w,P_b\text{ taken at }k=0 .
$$
The inverse masses are averaged, with the probabilities as weights, so $m_\parallel$ lies between $m_w$ and $m_b$.

## The square well

Now let $V=0$ in the well and $V=V_0>0$ in the barriers. Measure the energy from the well floor at the same $k$:
$$
E(k)=\frac{\hbar^2k^2}{2m_w}+\varepsilon .
$$
Subtracting $\hbar^2k^2/2m_w$ from the potential in both regions leaves zero in the well and, in the barriers,
$$
U(k)=V_0-\frac{\hbar^2k^2}{2}\left(\frac1{m_w}-\frac1{m_b}\right).
$$
For $m_b>m_w$ the effective barrier falls as $k$ grows. The following steps require $U(k)>0$.

The even, nodeless solution is $\cos qz$ in the well and $\cos\theta\,e^{-\kappa(|z|-L/2)}$ in the barriers, with
$$
\theta=\frac{qL}{2},\qquad q=\frac{\sqrt{2m_w\varepsilon}}{\hbar},\qquad
\kappa=\frac{\sqrt{2m_b(U-\varepsilon)}}{\hbar}.
$$
Continuity of $(1/m)\,d\varphi/dz$ requires
$$
\frac{q}{m_w}\tan\theta=\frac{\kappa}{m_b}.
$$
Multiply by $m_wL/2$, square, and define $\theta_0=L\sqrt{2m_wU}/2\hbar$. Since $(\kappa L/2)^2=(m_b/m_w)(\theta_0^2-\theta^2)$, this becomes
$$
\theta^2\tan^2\theta=\frac{m_w}{m_b}\left(\theta_0^2-\theta^2\right),
\qquad 0<\theta<\min(\theta_0,\pi/2).
$$
Both sides of the unsquared condition are positive in this interval, so squaring adds no root. The left side rises from zero and the right side falls, reaching zero at $\theta_0$. There is thus one root, and it gives
$$
\varepsilon=\frac{2\hbar^2\theta^2}{m_wL^2}.
$$

The unnormalised weights of the two regions are
$$
N_w=\int_{-L/2}^{L/2}\cos^2 qz\,dz=\frac{\theta+\sin\theta\cos\theta}{q},
$$
$$
N_b=2\cos^2\theta\int_0^\infty e^{-2\kappa u}\,du=\frac{\cos^2\theta}{\kappa},
$$
and hence
$$
P_b=\frac{N_b}{N_w+N_b}.
$$

## Confirmation from the matching condition

The same slope follows without the Hellmann–Feynman theorem. Write the matching condition as
$$
G(\varepsilon,U)=\frac{q}{m_w}\tan\theta-\frac{\kappa}{m_b}=0 .
$$
From the definitions, $\partial q/\partial\varepsilon=m_w/\hbar^2q$ and $\partial\kappa/\partial U=-\partial\kappa/\partial\varepsilon=m_b/\hbar^2\kappa$. Therefore
$$
\frac{\partial G}{\partial\varepsilon}=\frac1{\hbar^2}\left[\frac{\tan\theta+\theta\sec^2\theta}{q}+\frac1\kappa\right],
\qquad
\frac{\partial G}{\partial U}=-\frac{1}{\hbar^2\kappa}.
$$
Implicit differentiation, followed by multiplication of numerator and denominator by $\cos^2\theta$, gives
$$
\frac{d\varepsilon}{dU}=-\frac{\partial G/\partial U}{\partial G/\partial\varepsilon}
=\frac{\cos^2\theta/\kappa}{(\theta+\sin\theta\cos\theta)/q+\cos^2\theta/\kappa}=P_b .
$$
The chain rule then yields
$$
\frac{dE}{d(k^2)}=\frac{\hbar^2}{2m_w}-P_b\,\frac{\hbar^2}{2}\left(\frac1{m_w}-\frac1{m_b}\right)
=\frac{\hbar^2}{2}\left(\frac{P_w}{m_w}+\frac{P_b}{m_b}\right),
$$
in agreement with the general result. The falling barrier accounts for the whole difference between $m_\parallel$ and $m_w$.

## Limits of width

Take $k=0$ and hold $V_0$ fixed.

- **$L\to0$.** Since $q<\sqrt{2m_wV_0}/\hbar$, the angle $\theta=qL/2$ tends to zero. Then $\kappa=(m_b/m_w)\,q\tan\theta\to0$ and $N_b\to\infty$, while $N_w\le L\to0$. Hence $P_b\to1$ and $m_\parallel\to m_b$.
- **$L\to\infty$.** Since $\theta<\pi/2$, $q<\pi/L\to0$ and $\varepsilon\to0$. Then $\kappa$ tends to a positive constant and $N_b$ stays bounded, while $N_w\ge L/2\to\infty$. Hence $P_b\to0$ and $m_\parallel\to m_w$.

## Departure from the parabola

The ground-state energy is the minimum of $\langle H_k\rangle$ over normalised trial states. Using $\varphi_0$, the state at $k=0$, as a trial state for $H_k$ gives
$$
E(k)\le\langle\varphi_0|H_0+k^2W|\varphi_0\rangle=E(0)+\frac{\hbar^2k^2}{2m_\parallel}.
$$
The subband therefore never rises above the parabola drawn with $m_\parallel$.

Applying the same principle at two values $\lambda_1<\lambda_2$, each time with the other ground state as the trial state, gives
$$
E(\lambda_2)\le E(\lambda_1)+(\lambda_2-\lambda_1)\langle W\rangle_1,
\qquad
E(\lambda_1)\le E(\lambda_2)-(\lambda_2-\lambda_1)\langle W\rangle_2 .
$$
Their sum shows that $\langle W\rangle_2\le\langle W\rangle_1$. For $m_b>m_w$, this means that $P_b$ cannot decrease as $k$ grows.

## Numerical illustration: a narrow GaN/AlGaN well

Consider a model conduction-band well of the GaN/AlGaN kind, with width $L=$ 2 nm. The band edges are assumed flat within each layer. The assumed masses are $m_w=$ 0.20 $m_e$ and $m_b=$ 0.26 $m_e$, where $m_e$ is the free-electron mass, and the assumed barrier height is $V_0=$ 0.35 eV.

At $k=0$ these parameters give $\theta_0=$ 1.355, and the matching condition has the root $\theta=$ 0.8389. The results are:

| Quantity at $k=0$ | Value |
|---|---|
| Confinement energy $\varepsilon$ | 134 meV |
| Decay constant $\kappa$ | 1.21 nm$^{-1}$ |
| Barrier probability $P_b$ | 0.188 |
| In-plane mass $m_\parallel/m_e$ | 0.2091 |

The in-plane mass exceeds the well mass by 4.53 percent.

At $k=$ 1 nm$^{-1}$ the effective barrier has fallen to 306 meV, and the barrier probability has risen to 0.209. Solving the matching condition again gives $E(k)-E(0)=$ 181.79 meV, whereas the parabola with $m_\parallel$ gives 182.25 meV. The subband of this model well lies below its parabola, as the variational bound requires.